\section*{Equivalent Oxide Thickness Added by a Depleted Polysilicon Gate}

\section*{Problem}

An n-type polysilicon gate lies on a silicon dioxide film of thickness $t_{\rm ox}=1.2$ nm. Its active donor density is uniform, $N=10^{20}\ \mathrm{cm^{-3}}$. A positive gate voltage turns on the n-channel transistor below and removes $\sigma=10^{13}$ electrons per $\mathrm{cm^2}$ from the side of the gate that faces the oxide. The relative permittivities are 11.7 for silicon and 3.9 for the oxide, and the temperature is 300 K.

\begin{enumerate}
\item Assume that all electrons are missing down to a depth $W$ and none beyond it. Find $W$ and the voltage drop $V_p$ in the gate.
\item Find the oxide thickness that has the same effect on the small-signal capacitance as the depleted layer. Compare it with the thickness obtained from the ratio of total voltage to total charge.
\item What fraction of the oxide capacitance is lost?
\item Replace the sharp edge by electrons in thermal equilibrium. How does the added thickness change, and what happens for small $\sigma$?
\item Judge the effects of the electrons' wave nature, of incomplete dopant activation, and of the random number of dopants under a gate of 30 nm by 30 nm.
\end{enumerate}

\section*{Solution}

\subsection*{1. Depth and voltage drop}

Let $x$ run from the oxide interface into the gate, and let $q>0$ be the elementary charge. Each donor is taken to be ionised, so a region without electrons has charge density $+qN$. The removed electrons leave behind an equal number of uncompensated donors:
\begin{equation}
\sigma=NW,\qquad W=\frac{\sigma}{N}=\frac{10^{13}\ \mathrm{cm^{-2}}}{10^{20}\ \mathrm{cm^{-3}}}=10^{-7}\ \mathrm{cm}=1\ \mathrm{nm}.
\end{equation}

The field points from the positive gate towards the oxide; let $F(x)$ be its magnitude. Deep in the gate it vanishes. Gauss's law for a box from $x$ to the depletion edge encloses the charge $qN(W-x)$ per area, so
\begin{equation}
F(x)=\frac{qN}{\varepsilon_{\rm Si}}(W-x),\qquad 0\le x\le W .
\end{equation}
At the interface this is $F(0)=q\sigma/\varepsilon_{\rm Si}=1.55$ MV/cm. The voltage drop is the area under the field:
\begin{equation}
V_p=\int_0^W F\,dx=\frac{qN}{\varepsilon_{\rm Si}}\left(W^2-\frac{W^2}{2}\right)
=\frac{qNW^2}{2\varepsilon_{\rm Si}}=\frac{q\sigma^2}{2\varepsilon_{\rm Si}N}.
\label{drop}
\end{equation}
The last form follows from $W=\sigma/N$. Since 1.55 MV/cm is 0.155 V/nm, the triangle has area $\tfrac12(0.155\ \mathrm{V/nm})(1\ \mathrm{nm})\approx 77$ mV.

\subsection*{2. The equivalent thickness}

A capacitance meter applies a small alternating voltage and measures the change of charge. The relevant quantity is therefore a derivative. An oxide layer of thickness $t$ carries the voltage $q\sigma t/\varepsilon_{\rm ox}$, whose derivative with respect to the charge per area $q\sigma$ is $t/\varepsilon_{\rm ox}$. For the gate, equation (\ref{drop}) gives
\begin{equation}
\frac{dV_p}{d(q\sigma)}=\frac1q\,\frac{d}{d\sigma}\left(\frac{q\sigma^2}{2\varepsilon_{\rm Si}N}\right)=\frac{\sigma}{\varepsilon_{\rm Si}N}=\frac{W}{\varepsilon_{\rm Si}}.
\end{equation}
Setting this equal to $t_{\rm add}/\varepsilon_{\rm ox}$ yields
\begin{equation}
t_{\rm add}=\frac{\varepsilon_{\rm ox}}{\varepsilon_{\rm Si}}\,\frac{\sigma}{N}
=\frac{3.9}{11.7}\times 1\ \mathrm{nm}=0.333\ \mathrm{nm},
\label{main}
\end{equation}
or 6.30 bohr.

The ratio of total voltage to total charge gives a different thickness:
\begin{equation}
t_{\rm static}=\varepsilon_{\rm ox}\frac{V_p}{q\sigma}=\frac{\varepsilon_{\rm ox}}{\varepsilon_{\rm Si}}\frac{\sigma}{2N}=0.167\ \mathrm{nm}.
\end{equation}
The factor of two has a simple origin. The donor charge already uncovered is spread evenly over the layer, at a mean distance $W/2$ from the oxide. The next electrons to leave come from the edge, at distance $W$. The first distance fixes the voltage needed for a given charge; the second fixes the capacitance.

This reading can be made general. Let $q\varphi(x)$ be the rise of the electron potential energy above its value deep in the gate, and $n(x)$ the electron density. Poisson's equation and Gauss's law at the interface are
\begin{equation}
\varphi''=\frac{q}{\varepsilon_{\rm Si}}(N-n),\qquad \varphi'(0)=-\frac{q\sigma}{\varepsilon_{\rm Si}}.
\label{poisson}
\end{equation}
The sign in the first equation is positive because $\varphi$ is minus the electrostatic potential, up to a constant. Multiply by $x$ and integrate by parts. As $x\varphi'$ vanishes at both ends and $\varphi(\infty)=0$,
\begin{equation}
\int_0^\infty x\varphi''\,dx=\bigl[x\varphi'\bigr]_0^\infty-\int_0^\infty\varphi'\,dx=\varphi(0)=V_p .
\end{equation}
Hence $V_p=(q/\varepsilon_{\rm Si})\int_0^\infty x(N-n)\,dx$. For a small change $\delta\sigma$, which changes the density by $\delta n(x)$,
\begin{equation}
t_{\rm Si}\equiv\varepsilon_{\rm Si}\frac{dV_p}{d(q\sigma)}=\frac{\int_0^\infty x\,(-\delta n)\,dx}{\delta\sigma}.
\label{centroid}
\end{equation}
The differential thickness, measured in silicon, is the mean depth from which the extra electrons are taken. No sharp edge was assumed. The added oxide thickness is $t_{\rm add}=(\varepsilon_{\rm ox}/\varepsilon_{\rm Si})\,t_{\rm Si}$.

\subsection*{3. Loss of capacitance}

The same charge crosses the oxide and the gate layer, so their voltages add. Differentiating the sum with respect to charge adds the two thicknesses:
\begin{equation}
\frac1C=\frac{t_{\rm ox}}{\varepsilon_{\rm ox}}+\frac{t_{\rm add}}{\varepsilon_{\rm ox}},\qquad
C=\frac{\varepsilon_{\rm ox}}{t_{\rm ox}+t_{\rm add}} .
\end{equation}
With $C_{\rm ox}=\varepsilon_{\rm ox}/t_{\rm ox}$, the lost fraction is
\begin{equation}
1-\frac{C}{C_{\rm ox}}=1-\frac{t_{\rm ox}}{t_{\rm ox}+t_{\rm add}}=\frac{t_{\rm add}}{t_{\rm ox}+t_{\rm add}}=\frac{0.333}{1.533}\approx 22\ \%.
\end{equation}
The capacitance falls from 2.88 to 2.25 $\mu\mathrm{F/cm^2}$. These values describe the oxide and the gate; the finite depth of the channel charge in the transistor adds a further thickness, which is left out.

Equation (\ref{main}) does not contain the thickness of the insulator. For a film of another material, thicknesses are still expressed as equivalent silicon dioxide, so $\varepsilon_{\rm ox}$ keeps its silicon dioxide value and the film's own permittivity does not enter. At fixed $\sigma$ and $N$, a high-permittivity film therefore suffers the same added thickness, and the fractional loss grows as the film's own equivalent thickness shrinks. For 0.8 nm it would be $0.333/1.133\approx29\ \%$.

\subsection*{4. Electrons in thermal equilibrium}

The drop of 77 mV is about three times $k_BT=25.85$ meV, so the edge of the layer cannot be sharp. Suppose that the electron density depends on the local potential alone, $n=n(\varphi)$, with $n(0)=N$. This is the semiclassical approximation. Multiply the first of equations (\ref{poisson}) by $\varphi'$:
\begin{equation}
\frac{d}{dx}\,\frac{(\varphi')^2}{2}=\frac{q}{\varepsilon_{\rm Si}}\,[N-n(\varphi)]\,\varphi' .
\end{equation}
Integrate from the interface, where $\varphi=V_p$, to the bulk, where $\varphi=\varphi'=0$:
\begin{equation}
-\frac12\left(\frac{q\sigma}{\varepsilon_{\rm Si}}\right)^2=\frac{q}{\varepsilon_{\rm Si}}\int_{V_p}^{0}[N-n(\varphi)]\,d\varphi .
\end{equation}
Reversing the limits removes the minus sign, and multiplying by $\varepsilon_{\rm Si}/q$ gives
\begin{equation}
\frac{q\sigma^2}{2\varepsilon_{\rm Si}}=\int_0^{V_p}[N-n(\varphi)]\,d\varphi .
\label{first}
\end{equation}
Now differentiate with respect to $\sigma$. The right side depends on $\sigma$ through its upper limit, where the density is $n_s=n(V_p)$:
\begin{equation}
\frac{q\sigma}{\varepsilon_{\rm Si}}=(N-n_s)\frac{dV_p}{d\sigma}
\quad\Longrightarrow\quad
t_{\rm add}=\frac{\varepsilon_{\rm ox}}{\varepsilon_{\rm Si}}\,\frac{\sigma}{N-n_s}.
\label{semi}
\end{equation}
The shape of the depletion edge has dropped out; what matters is the density left at the oxide. Because $0\le n_s<N$, the value (\ref{main}) is a lower bound within the semiclassical approximation.

\paragraph{Strong depletion.} For Boltzmann electrons, $n=Ne^{-q\varphi/k_BT}$, the integral in (\ref{first}) is elementary:
\begin{equation}
\frac{q\sigma^2}{2\varepsilon_{\rm Si}N}=V_p-\frac{k_BT}{q}\left(1-e^{-qV_p/k_BT}\right).
\end{equation}
When $qV_p\gg k_BT$ the exponential is negligible. Then $n_s\to0$, the thickness returns to (\ref{main}), and the drop exceeds (\ref{drop}) by $k_BT/q$. A grid solution of Poisson's equation for such fictitious classical electrons at 30 K tests both statements. It gives $t_{\rm Si}=1.000$ nm and a drop of 79.9 mV, against $77.3+2.6=79.9$ mV.

\paragraph{Weak depletion.} For small $\sigma$, write $N-n\approx\kappa\varphi$ with $\kappa=-dn/d\varphi$ taken at $\varphi=0$. Equation (\ref{first}) becomes $q\sigma^2/2\varepsilon_{\rm Si}=\kappa V_p^2/2$, so that
\begin{equation}
V_p=\sigma\sqrt{\frac{q}{\varepsilon_{\rm Si}\kappa}},\qquad
t_{\rm Si}=\frac{\varepsilon_{\rm Si}}{q}\frac{dV_p}{d\sigma}=\sqrt{\frac{\varepsilon_{\rm Si}}{q\kappa}} .
\end{equation}
The thickness tends to a screening length, whereas (\ref{main}) tends to zero. For Boltzmann electrons $\kappa=qN/k_BT$, and the length is $\sqrt{\varepsilon_{\rm Si}k_BT/(q^2N)}$. Equation (\ref{drop}) lets us write it as $W\sqrt{k_BT/(2qV_p)}=\sqrt{25.85/154.6}$ nm $\approx0.41$ nm. The depletion formula thus fails unless $W$ is well above the screening length. For Boltzmann electrons the ratio would be 2.4 here; degeneracy, treated next, lowers $\kappa$ and so makes the length greater, 0.60 nm, and the ratio smaller, 1.7. For these degenerate electrons $t_{\rm Si}$ exceeds $W$ by 29 \% when $W$ equals the screening length and by 1 \% when it is twice that length.

\paragraph{The given gate.} At this doping the electrons are degenerate, so Boltzmann statistics must be replaced by
\begin{equation}
n(\varphi)=N_c\,\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt s\,ds}{1+\exp(s-\eta+q\varphi/k_BT)},\qquad
N_c=12\left(\frac{m_dk_BT}{2\pi\hbar^2}\right)^{3/2}.
\end{equation}
The factor 12 counts six conduction valleys and two spins, and $m_d=(m_lm_t^2)^{1/3}$ with $m_l=0.916$ and $m_t=0.19$ electron masses. The condition $n(0)=N$ fixes $\eta$ and puts the Fermi level 65 meV above the band edge in the bulk. Solving (\ref{first}) for $V_p$ then gives a band bending of 118 meV and $n_s/N=0.034$. From (\ref{semi}),
\begin{equation}
t_{\rm add}=\frac{0.3333\ \mathrm{nm}}{1-0.034}=0.345\ \mathrm{nm}.
\end{equation}
A direct grid solution of Poisson's equation, differentiated numerically, agrees at 0.345 nm. At 398 K, with $\sigma$ and $N$ held fixed, the value is 0.354 nm. Replacing the sharp edge by the equilibrium distribution thus changes the added thickness by only a few per cent, although at 300 K it raises the voltage drop by about half, from 77 to 118 mV.

\subsection*{5. What the simple model leaves out}

\paragraph{Wave nature of the electrons.} A layer of 1 nm is too thin for the density to follow the local potential. The wave functions must also be small at the oxide, which is a high barrier. To size the effect, treat the barrier as a hard wall and solve, for each group $v$ of valleys,
\begin{equation}
-\frac{\hbar^2}{2m_v}\zeta_{vi}''+q\varphi\,\zeta_{vi}=E_{vi}\zeta_{vi},\qquad \zeta_{vi}(0)=0,
\end{equation}
with normalised $\zeta_{vi}$. Motion along the interface is free, with mass $M_v$. Its density of states per area, including spin and the number $g_v$ of valleys, is $g_vM_v/(\pi\hbar^2)$. Filling it up to the Fermi level $E_F$ gives
\begin{equation}
n(x)=\sum_{v,i}\frac{g_vM_vk_BT}{\pi\hbar^2}\,
\ln\!\left[1+e^{(E_F-E_{vi})/k_BT}\right]|\zeta_{vi}(x)|^2 .
\end{equation}
This density and Poisson's equation are iterated until they agree. For a (100) surface, two valleys have $m_v=m_l$ and $M_v=m_t$; four have $m_v=m_t$ and $M_v=\sqrt{m_lm_t}$. The calculation is a mean-field one: exchange, correlation and changes of the bands by heavy doping are omitted.

The result is
\begin{equation}
t_{\rm add}\approx0.49\ \mathrm{nm},
\end{equation}
which is 47 \% above the depletion value. It is the same for gate slabs 10 and 13 nm thick, so the far side of the slab plays no part. By (\ref{centroid}), the extra electrons are now taken from a mean depth of $0.49\times3\approx1.5$ nm instead of 1 nm.

The cause can be tested by making the electrons heavy in the normal direction. The bulk density of states is proportional to $\sqrt{m_v}\,M_v$, so multiplying $m_v$ by 64 and dividing $M_v$ by 8 leaves it fixed. The added thickness then falls to 0.364 nm, within 6 \% of the semiclassical 0.345 nm. Most of the increase thus comes from the wave nature of the motion normal to the interface. The quantum value lies above the lower bound found in part 4, but that bound was derived for semiclassical electrons and says nothing about the size of this correction.

With 0.49 nm the capacitance loss becomes $0.49/1.69\approx29\ \%$ instead of 22 \%. Equation (\ref{main}) is therefore a good account of the depletion model and a low estimate of the thickness found when wave mechanics is included. A barrier of finite height lets the electrons slightly into the oxide and reduces the correction: with a barrier of 3.1 eV and an oxide mass of 0.4 to 0.5 electron masses, the added thickness is about 0.46 nm and the loss about 28 \%.

\paragraph{Incomplete activation.} Donors that are electrically inactive do not contribute to $N$. If half of them are inactive and $\sigma$ stays the same, (\ref{main}) doubles to 0.667 nm. The active density near the oxide, and not the total dopant density, belongs in the formula.

\paragraph{Random dopants.} The mean dopant spacing, $N^{-1/3}=2.15$ nm, exceeds $W$. The uniform charge density is thus an average over the gate area $A$, not a picture of any one place. For $A=(30\ \mathrm{nm})^2=9\times10^{-12}\ \mathrm{cm^2}$, the layer contains on average
\begin{equation}
k=\sigma A=10^{13}\times9\times10^{-12}=90
\end{equation}
dopants. Suppose that they are placed independently, and let the layer end at the depth where the 90th donor is found. Ordered by depth, successive donors are separated by independent, exponentially distributed gaps of mean $1/(NA)$ and variance $1/(NA)^2$. The depth is a sum of $k$ gaps, so means and variances add:
\begin{equation}
\langle W\rangle=\frac{k}{NA},\qquad \Delta W=\frac{\sqrt k}{NA},\qquad
\frac{\Delta W}{\langle W\rangle}=\frac1{\sqrt k}=10.5\ \%.
\end{equation}
A simulation with random donor positions also gives 10.5 \%. Applied to (\ref{main}) at fixed $\sigma$, this is a standard deviation of 0.035 nm from gate to gate. Relative to the total of 1.533 nm it is about 2 \%, which is also the spread of the capacitance. The estimate rests on counting alone. It ignores the sideways variation of the potential around single donors and the grain structure of the film, so the 10.5 \% belongs to this layered model and is not a prediction for a real gate.

\subsection*{The model beside a real gate stack}

An oxide near 1.2 nm and an active doping near $10^{20}\ \mathrm{cm^{-3}}$ are rough typical values for the last generations of polysilicon gates on silicon dioxide or oxynitride. The oxide field implied by $\sigma$ is $q\sigma/\varepsilon_{\rm ox}=4.6$ MV/cm, below the rough 10 MV/cm at which good thin oxide breaks down. The band bending of about 0.1 eV is far below the silicon gap of roughly 1.1 eV, so holes do not collect at the gate interface. Of the assumptions examined here, two move the number most: local, particle-like electrons (from 0.33 to 0.49 nm for a hard wall and a (100) surface) and full activation (a factor of two in the depletion formula (\ref{main}) if half the donors are inactive). Real polysilicon also has grains of many orientations, while the quantum estimate used one; for (110) and (111) surfaces the hard-wall value is about 0.53 nm. With barrier height and orientation varied one at a time, the quantum estimate spans 0.46 to 0.53 nm, so it should be read as about 0.5 nm. Electrons tunnel through so thin an oxide as well; this leakage current was not treated.

A metal gate has a mobile electron density of order $10^{22}$ to $10^{23}\ \mathrm{cm^{-3}}$, at least a hundred times the doping used here. Removing the same $\sigma$ from it requires a far smaller fractional change of density near the surface, and no layer is emptied. Equation (\ref{main}) does not apply to that case, because it presumes a fully depleted layer wider than the screening length. The values of the main calculation, with a hard wall and a (100) surface, are collected in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
INPUTS
active doping: 1.0e+20 cm^-3
electrons removed: 1.0e+13 cm^-2
relative permittivity, silicon: 11.7, oxide: 3.9
oxide thickness: 1.2 nm; temperature: 300 K
DEPLETION APPROXIMATION
depletion width: 1.000 nm
voltage drop in gate: 77.3 mV
field in silicon at oxide: 1.55 MV/cm
field in oxide: 4.64 MV/cm
added thickness, differential: 0.3333 nm
added thickness, differential: 6.299 bohr
added thickness, static ratio: 0.1667 nm
total equivalent thickness: 1.533 nm
capacitance, oxide alone: 2.878 uF/cm2
capacitance, with gate: 2.252 uF/cm2
capacitance lost: 21.7 %
TEST WITH COLD BOLTZMANN ELECTRONS
temperature: 30 K; kT: 2.59 meV
silicon thickness from Poisson grid: 1.0000 nm
voltage drop from Poisson grid: 79.90 mV
SEMICLASSICAL FERMI-DIRAC ELECTRONS
kT: 25.85 meV; drop/kT in simple model: 2.99
bulk Fermi level above band edge: 65.3 meV
band bending: 118.0 meV
surface density / doping: 0.0342
added thickness, first integral: 0.3451 nm
added thickness, Poisson grid: 0.3452 nm
added thickness at 398 K: 0.3542 nm
QUANTUM ELECTRONS, HARD WALL AT OXIDE
added thickness, 10 nm slab: 0.4902 nm
added thickness, 13 nm slab: 0.4901 nm
change from simple model: +47.1 %
added thickness, normal masses x64: 0.3642 nm
DOPANTS
added thickness at half activation: 0.6667 nm
mean dopant spacing: 2.15 nm
dopants in depleted layer of 30 nm square gate: 90
relative spread, counting law: 10.5 %
relative spread, random dopants: 10.5 %
spread of added thickness: 0.035 nm
\end{verbatim}
